# Cutoffs and mean energy in Brust's two-tier plane-wave basis: a program that tests the result

```python
"""Two-tier plane-wave basis for an empirical pseudopotential.

Result under test: folding outer plane waves into the inner block,
    S0(Ebar) = A + B (Ebar - D0)^-1 B^T,
gives levels nu_n whose error against the full matrix [[A, B], [B^T, D]] has
two parts: a stretch of the spectrum about Ebar (second order in the
potential) and the lost coupling W = D - D0 among outer waves (third order).
A: inner block, B: inner-outer block, D: outer block, D0: diagonal of D.
lam_n: levels of the full matrix; w_n: outer weight / inner weight.
Energies are in eV, lengths in nm, cutoffs in units of (2 pi / a)^2.
"""
import numpy as np
from scipy import constants as sc

LATTICE = 0.54                       # nm, round model value
FORM = {3: -2.8, 8: 0.6, 11: 1.1}    # eV, round model values
INNER, OUTER = 7.0, 21.0
NB = 8                               # four valence, four conduction bands
RECIP = 2 * np.pi / LATTICE
UNIT = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18 * RECIP**2

box = np.array([(h, k, l) for h in range(-8, 9) for k in range(-8, 9)
                for l in range(-8, 9)])
G_ALL = box[(box[:, 0] % 2 == box[:, 1] % 2) & (box[:, 1] % 2 == box[:, 2] % 2)]


def core_radial(wave_numbers, radius):
    """Integral of r^2 j0(K r) j0(K' r) from 0 to radius, for all pairs."""
    t, wt = np.polynomial.legendre.leggauss(24)
    r, wt = radius * (t + 1) / 2, wt * radius / 2
    j0 = np.sinc(np.outer(wave_numbers, r) / np.pi)
    return (j0 * (wt * r**2)) @ j0.T


def hamiltonian(k, cutoff=OUTER, form=FORM, core=0.0, radius=0.1):
    """Full matrix, waves sorted by |k+G|^2; origin midway between two atoms."""
    q2 = ((G_ALL + k)**2).sum(1)
    keep = np.flatnonzero(q2 <= cutoff + 1e-9)
    keep = keep[np.argsort(q2[keep], kind="stable")]
    q2, g = q2[keep], G_ALL[keep]
    diff = g[:, None, :] - g[None, :, :]
    structure = np.cos(np.pi / 4 * diff.sum(-1))
    table = np.zeros(2000)
    for key, value in form.items():
        table[key] = value
    h = np.diag(UNIT * q2) + table[(diff**2).sum(-1)] * structure
    if core:
        radial = core_radial(np.sqrt(q2) * RECIP, radius)
        h = h + 4 * np.pi * core / (LATTICE**3 / 8) * radial * structure
    return h, q2


def count_inner(q2, cutoff=INNER):
    return int((q2 <= cutoff + 1e-9).sum())


def folded(h, n, energy):
    b = h[:n, n:]
    return h[:n, :n] + (b / (energy - np.diag(h)[n:])) @ b.T


def folded_full_d(h, n, energy):
    b, d = h[:n, n:], h[n:, n:]
    return h[:n, :n] + b @ np.linalg.solve(energy * np.eye(len(d)) - d, b.T)


def low(matrix):
    return np.linalg.eigvalsh(matrix)[:NB]


def self_consistent(h, n, start):
    """Each band folded at its own energy, outer couplings still dropped."""
    result = np.empty(NB)
    for band in range(NB):
        e = start
        for _ in range(12):
            e = np.linalg.eigvalsh(folded(h, n, e))[band]
        result[band] = e
    return result


def rms(x):
    return float(np.sqrt(np.mean(np.square(x))))


# ---- mesh over the zone; half of it suffices by time reversal
basis = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
frac = (np.arange(6) + 0.5) / 6 - 0.5
mesh = [np.array([x, y, z]) @ basis for x in frac[:3] for y in frac for z in frac]
data = []
for k in mesh:
    h, q2 = hamiltonian(k)
    val, vec = np.linalg.eigh(h)
    data.append((h, q2, count_inner(q2), val[:NB], vec[:, :NB]))
lam = np.array([item[3] for item in data])
bare = np.array([low(h[:n, :n]) for h, _, n, _, _ in data])
EBAR = float(bare.mean())            # needs no solution of the full problem

fold, full_d, selfc, weight, part_e, part_w, floor = ([] for _ in range(7))
identity_error = 0.0
for h, q2, n, lv, vec in data:
    b, d0 = h[:n, n:], np.diag(h)[n:]
    coupling = h[n:, n:] - np.diag(d0)
    floor.append(np.linalg.eigvalsh(h[n:, n:])[0])
    nu, dv = np.linalg.eigh(folded(h, n, EBAR))
    nu, dv = nu[:NB], dv[:, :NB]
    c, y = vec[:n], vec[n:]
    norm = (c**2).sum(0)
    x_d = (b.T @ dv) / (EBAR - d0)[:, None]
    x_c = (b.T @ c) / (EBAR - d0)[:, None]
    right = (lv - EBAR) * (x_d * y).sum(0) - (x_d * (coupling @ y)).sum(0)
    left = (nu - lv) * (dv * c).sum(0)
    identity_error = max(identity_error, np.abs(left - right).max())
    fold.append(nu)
    full_d.append(low(folded_full_d(h, n, EBAR)))
    selfc.append(self_consistent(h, n, EBAR))
    weight.append((y**2).sum(0) / norm)
    part_e.append((lv - EBAR) * (x_c * y).sum(0) / norm)
    part_w.append(-(x_c * (coupling @ y)).sum(0) / norm)
fold, full_d, selfc, weight, part_e, part_w = map(
    np.array, (fold, full_d, selfc, weight, part_e, part_w))
floor = np.array(floor)

assert identity_error < 1e-9
assert np.all(lam[:, -1] < floor) and EBAR < floor.min()
assert np.all((full_d - lam) * (lam - EBAR) > -1e-9)      # stretch about EBAR
first_order_miss = rms(fold - lam - part_e - part_w)
assert first_order_miss < 0.25 * rms(np.abs(part_e) + np.abs(part_w))
assert rms(fold - lam) < 0.5 * rms(bare - lam)

# ---- energy error as the integral of the outer weight, at a general k
k_general = np.array([0.31, 0.17, 0.05])
h, q2 = hamiltonian(k_general)
n = count_inner(q2)
target = low(h)
measured = low(folded_full_d(h, n, EBAR)) - target
nodes, node_weights = np.polynomial.legendre.leggauss(16)
integral = np.zeros(NB)
for band in range(NB):
    half = (target[band] - EBAR) / 2
    for t, wt in zip(nodes, node_weights):
        e = EBAR + half * (t + 1)
        c = np.linalg.eigh(folded_full_d(h, n, e))[1][:, band]
        tail = np.linalg.solve(e * np.eye(len(h) - n) - h[n:, n:], h[n:, :n] @ c)
        integral[band] += half * wt * (tail @ tail)
integral_miss = np.abs(integral - measured).max()
assert integral_miss < 1e-6

# ---- order of each error in the strength of the potential
sizes = []
for s in (0.01, 0.005):
    h, q2 = hamiltonian(k_general, form={g: s * v for g, v in FORM.items()})
    n = count_inner(q2)
    ref = low(h)
    sizes.append((rms(low(folded(h, n, EBAR)) - ref),
                  rms(self_consistent(h, n, EBAR) - ref)))
order_fixed, order_selfc = np.log2(np.array(sizes[0]) / np.array(sizes[1]))
assert abs(order_fixed - 2) < 0.1 and abs(order_selfc - 3) < 0.2

# ---- weighted mean energy
e_star = float((weight * lam).sum() / weight.sum())
star_error = np.array([low(folded_full_d(h, n, e_star)) - lv
                       for h, _, n, lv, _ in data])
assert abs(star_error.mean()) < 0.5 * rms(star_error)

# ---- stars and degeneracy at the zone centre
h_gamma, q2 = hamiltonian(np.zeros(3))
n_gamma = count_inner(q2)
gamma = {"full": low(h_gamma), "inner only": low(h_gamma[:n_gamma, :n_gamma]),
         "two-tier": low(folded(h_gamma, n_gamma, EBAR))}
for levels in gamma.values():
    assert np.ptp(levels[1:4]) < 1e-9
broken_split = np.ptp(low(folded(h_gamma, n_gamma - 1, EBAR))[1:4])
assert broken_split > 1e-4
assert lam[:, 3].max() < gamma["full"][3]


# ---- gap from the zone centre to the minimum on the line to X
def levels_at(x, method, **options):
    h, q2 = hamiltonian(np.array([x, 0.0, 0.0]), **options)
    n = count_inner(q2)
    if method == "full":
        return low(h)
    return low(h[:n, :n]) if method == "inner only" else low(folded(h, n, EBAR))


line = np.linspace(0, 1, 51)


def gap(method="full", **options):
    bands = np.array([levels_at(x, method, **options) for x in line])
    place = int(np.argmin(bands[:, 4]))
    return bands[place, 4] - bands[0, 3], line[place]


gaps = {m: gap(m) for m in ("full", "inner only", "two-tier")}
base = gaps["full"][0]
assert base > 0

# ---- jumps where waves cross the inner cutoff on the same line
jump = {}
for method in ("inner only", "two-tier"):
    jump[method] = max(np.abs(levels_at(x + 1e-7, method)
                              - levels_at(x - 1e-7, method)).max()
                       for x in (2 - 3**0.5, 3 - 5**0.5, 7**0.5 - 2))
assert jump["two-tier"] < jump["inner only"]

# ---- neglected effects, from rough typical inputs
MASS, DEBYE, TEMP = 28.0, 600.0, 300.0    # u, K, K
CORE, RADIUS, SPIN_ORBIT = 5.0, 0.1, 0.04  # eV, nm, eV
p, q = 11.0, 23.0
closed = (np.sin((p - q) * RADIUS) / (p - q)
          - np.sin((p + q) * RADIUS) / (p + q)) / (2 * p * q)
assert abs(core_radial(np.array([p, q]), RADIUS)[0, 1] - closed) < 1e-12
t, wt = np.polynomial.legendre.leggauss(40)
t, wt = (t + 1) / 2, wt / 2
prefactor = 3 * sc.hbar**2 / (2 * MASS * sc.atomic_mass * sc.k * DEBYE) * 1e18
u2_cold = prefactor * (wt * t).sum()
u2_warm = prefactor * (wt * t / np.tanh(t * DEBYE / (2 * TEMP))).sum()
warm_form = {g: v * np.exp(-g * RECIP**2 * (u2_warm - u2_cold) / 2)
             for g, v in FORM.items()}
shift_cutoff = gap(cutoff=40.0)[0] - base
shift_form = gap(form={**FORM, 3: FORM[3] + 0.1})[0] - base
shift_core = gap(core=CORE, radius=RADIUS)[0] - base
shift_warm = gap(form=warm_form)[0] - base

# ---- printed results
n_in = np.mean([item[2] for item in data])
n_all = np.mean([len(item[1]) for item in data])
print(f"a = {LATTICE} nm; (2pi/a)^2 kinetic unit = {UNIT:.4f} eV")
print("form factors (eV) at |G|^2:", FORM)
print(f"E1 = {INNER}, E2 = {OUTER} kinetic units; k points: {len(mesh)}")
print(f"mean waves: inner {n_in:.1f}, all {n_all:.1f}; "
      f"cubed ratio {(n_all / n_in)**3:.0f}")
print(f"Ebar = {EBAR:.3f} eV; weighted mean = {e_star:.3f} eV")
print(f"highest band-8 level {lam.max():.2f} eV; lowest of D {floor.min():.2f} eV")
print("band: mean level (eV), w (%), then errors in meV:")
print("  inner rms, two-tier rms, two-tier mean, energy part, coupling part")
for j in range(NB):
    print(f"{j + 1}: {lam[:, j].mean():7.3f} {100 * weight[:, j].mean():6.2f}"
          f" {1e3 * rms(bare[:, j] - lam[:, j]):7.1f}"
          f" {1e3 * rms(fold[:, j] - lam[:, j]):7.1f}"
          f" {1e3 * (fold[:, j] - lam[:, j]).mean():7.1f}"
          f" {1e3 * part_e[:, j].mean():7.1f} {1e3 * part_w[:, j].mean():7.1f}")
print("rms error (meV): valence, conduction")
for name, levels in (("inner only", bare), ("two-tier", fold),
                     ("fixed energy, full D", full_d),
                     ("own energy, no W", selfc)):
    err = 1e3 * (levels - lam)
    print(f"  {name}: {rms(err[:, :4]):.1f}, {rms(err[:, 4:]):.1f}")
print("same, relative to the valence top at Gamma (meV)")
for name, levels in (("inner only", bare), ("two-tier", fold)):
    err = 1e3 * (levels - lam - (gamma[name][3] - gamma["full"][3]))
    print(f"  {name}: {rms(err[:, :4]):.1f}, {rms(err[:, 4:]):.1f}")
print("scan of Ebar (eV): rms valence, conduction; mean val., cond. (meV)")
for e in (0.0, 5.0, 10.0, 15.0, 20.0):
    err = 1e3 * np.array([low(folded(h, n, e)) - lv for h, _, n, lv, _ in data])
    print(f"  {e:4.0f}: {rms(err[:, :4]):.1f}, {rms(err[:, 4:]):.1f};"
          f" {err[:, :4].mean():.1f}, {err[:, 4:].mean():.1f}")
print("scan of E1 (kinetic units): rms valence, conduction (meV)")
totals = []
for cut in (5.0, 7.0, 9.0, 11.0):
    err = 1e3 * np.array([low(folded(h, count_inner(q2, cut), EBAR)) - lv
                          for h, q2, _, lv, _ in data])
    totals.append(rms(err))
    print(f"  {cut:4.0f}: {rms(err[:, :4]):.1f}, {rms(err[:, 4:]):.1f}")
assert totals[-1] < totals[0]
for name, (value, place) in gaps.items():
    print(f"gap, {name}: {value:.4f} eV, minimum at {place:.2f} of Gamma-X")
print(f"largest jump (meV): inner {1e3 * jump['inner only']:.1f}, "
      f"two-tier {1e3 * jump['two-tier']:.1f}")
print(f"splitting from one broken star: {1e3 * broken_split:.2f} meV")
print(f"order in potential: fixed {order_fixed:.3f}, own energy {order_selfc:.3f}")
print(f"first-order split misses by {1e3 * first_order_miss:.2f} meV rms")
print(f"weight integral misses by {integral_miss:.1e} eV")
print(f"rough inputs: {MASS:.0f} u, Debye {DEBYE:.0f} K, T {TEMP:.0f} K")
print(f"  s-core {CORE} eV within {RADIUS} nm; spin-orbit {SPIN_ORBIT} eV")
print("gap shifts from neglected effects (meV):")
print(f"  waves from E2 to 40 units: {1e3 * shift_cutoff:.1f}")
print(f"  first form factor +0.1 eV: {1e3 * shift_form:.1f}")
print(f"  nonlocal s-core: {1e3 * shift_core:.1f}")
print(f"  Debye-Waller, 0 K to {TEMP:.0f} K: {1e3 * shift_warm:.1f}")
print(f"  spin-orbit, one third of splitting: {-1e3 * SPIN_ORBIT / 3:.1f}")
print("no test failed")
```

Printed output:

```
a = 0.54 nm; (2pi/a)^2 kinetic unit = 5.1582 eV
form factors (eV) at |G|^2: {3: -2.8, 8: 0.6, 11: 1.1}
E1 = 7.0, E2 = 21.0 kinetic units; k points: 108
mean waves: inner 19.3, all 100.5; cubed ratio 142
Ebar = 11.091 eV; weighted mean = 12.857 eV
highest band-8 level 21.64 eV; lowest of D 33.22 eV
band: mean level (eV), w (%), then errors in meV:
  inner rms, two-tier rms, two-tier mean, energy part, coupling part
1:   0.320   1.00   472.9    84.6   -83.9  -126.0    42.2
2:   4.525   1.03   458.9    52.6   -48.6   -73.5    25.1
3:   7.526   1.12   455.4    26.4   -19.5   -38.9    19.5
4:   8.626   1.25   495.7    17.8    -5.5   -28.0    22.5
5:  13.246   1.73   581.2    43.5    37.9    35.6     2.5
6:  14.795   2.18   676.5    75.5    68.4    71.3    -2.6
7:  16.769   2.50   734.1   128.1   122.5   114.8     9.2
8:  18.336   2.83   773.9   179.2   168.9   156.5    13.2
rms error (meV): valence, conduction
  inner only: 471.0, 695.2
  two-tier: 52.3, 118.4
  fixed energy, full D: 86.3, 112.5
  own energy, no W: 26.5, 19.6
same, relative to the valence top at Gamma (meV)
  inner only: 383.2, 189.2
  two-tier: 108.0, 74.0
scan of Ebar (eV): rms valence, conduction; mean val., cond. (meV)
     0: 81.7, 245.3; 70.4, 233.4
     5: 46.5, 195.2; 28.2, 182.0
    10: 42.9, 133.4; -25.6, 116.3
    15: 104.2, 68.2; -97.0, 28.6
    20: 205.4, 116.6; -197.8, -95.9
scan of E1 (kinetic units): rms valence, conduction (meV)
     5: 130.8, 353.0
     7: 52.3, 118.4
     9: 29.7, 53.8
    11: 16.1, 23.5
gap, full: 0.7017 eV, minimum at 0.86 of Gamma-X
gap, inner only: 0.3170 eV, minimum at 0.86 of Gamma-X
gap, two-tier: 0.6327 eV, minimum at 0.86 of Gamma-X
largest jump (meV): inner 527.0, two-tier 43.9
splitting from one broken star: 13.47 meV
order in potential: fixed 1.999, own energy 3.045
first-order split misses by 2.20 meV rms
weight integral misses by 1.3e-14 eV
rough inputs: 28 u, Debye 600 K, T 300 K
  s-core 5.0 eV within 0.1 nm; spin-orbit 0.04 eV
gap shifts from neglected effects (meV):
  waves from E2 to 40 units: 6.5
  first form factor +0.1 eV: -172.2
  nonlocal s-core: 500.9
  Debye-Waller, 0 K to 300 K: -71.8
  spin-orbit, one third of splitting: -13.3
no test failed
```
